# Weak-screening expansion of Yukawa levels

**Conventions.** An electron of isotropic mass $m$ is bound to a fixed centre of charge $Ze$ in a medium of permittivity $\epsilon$. Its potential energy, zero at infinite distance, is

$$V(r)=-\frac{Ze^2}{4\pi\epsilon r}\,e^{-\kappa r},\qquad \kappa>0 .$$

The units of length and energy, and the screening parameter, are

$$a^*=\frac{4\pi\epsilon\hbar^2}{Zme^2},\qquad \mathrm{Ry}^*=\frac{\hbar^2}{2m a^{*2}},\qquad x=\kappa a^* .$$

Spin and relativistic terms are left out. The quantum numbers $n,l$ are those of the Coulomb level from which the state evolves, and $L=l(l+1)$.

**Result.** For fixed $n,l$ and $x\to0$,

$$\frac{E_{nl}}{\mathrm{Ry}^*}=-\frac1{n^2}+2x-\frac{3n^2-L}{2}\,x^2+\frac{n^2(5n^2+1-3L)}{6}\,x^3+O(x^4).$$

- For 1s the series is $-1+2x-\tfrac32x^2+x^3+O(x^4)$.
- The linear term is common to all levels, so line energies have no shift of first order in $x$.
- To leading order 2s lies below 2p by $\mathrm{Ry}^*x^2=\hbar^2\kappa^2/2m$, which does not depend on $Z$.

## Problem 1. Which averages are needed?

Show that, with $r$ in units of $a^*$ and averages over the Coulomb state $nl$,

$$\frac{E_{nl}}{\mathrm{Ry}^*}=-\frac1{n^2}+2x-x^2\langle r\rangle+\frac{x^3}{3}\langle r^2\rangle+O(x^4).$$

**Solution.** The first-order average supplies every term through $x^3$, because the second-order effect starts at $x^4$.

Let $h=-d^2/dr^2+L/r^2-2/r$ be the radial Coulomb operator, with $hu=-u/n^2$ and $u$ normalised. The screened operator is $h+2x-U$, where

$$U(r)=2x-\frac{2(1-e^{-xr})}{r}.$$

From $y-y^2/2\le 1-e^{-y}\le y$ for $y\ge0$ follow two bounds: $0\le U\le 2x$ and $U\le x^2r$. The constant $2x$ shifts every level equally. It remains to find the eigenvalue $\eta$ of $h-U$ near $-1/n^2$.

At fixed $l$ the Coulomb level is isolated and nondegenerate, and $U$ is bounded by $2x$. For small $x$ there is therefore one such eigenvalue, with eigenfunction $u+w$ and $w$ orthogonal to $u$. Projection on $u$ gives

$$\eta=-\frac1{n^2}-\langle U\rangle-\langle Uu,w\rangle .$$

Projection on the orthogonal complement, with projector $P$, gives $(h-\eta-PU)w=PUu$. The operator on the left has a bounded inverse there for small $x$, so $\|w\|\le C\|Uu\|$ with a constant $C$. Hence

$$|\langle Uu,w\rangle|\le C\|Uu\|^2\le Cx^4\langle r^2\rangle .$$

Taylor's theorem for $e^{-xr}$ gives

$$\left|U-x^2r+\tfrac13x^3r^2\right|\le \tfrac1{12}x^4r^3 .$$

Averaging this bound, with $\langle r^3\rangle$ finite, completes the proof.

## Problem 2. The radial averages

Show that

$$\langle r\rangle=\frac{3n^2-L}{2},\qquad \langle r^2\rangle=\frac{n^2(5n^2+1-3L)}{2}.$$

**Solution.** Both follow from one total derivative. Write the radial equation as $u''=Qu$ with $Q=L/r^2-2/r+1/n^2$. For any smooth $f(r)$,

$$\frac{d}{dr}\left[fu'^2-f'uu'+\tfrac12f''u^2-fQu^2\right]=\left(\tfrac12f'''-2f'Q-fQ'\right)u^2 .$$

This is checked by differentiating and replacing $u''$ by $Qu$. For $f=r,r^2,r^3$ the bracket vanishes at both ends, since $u\propto r^{l+1}$ near zero and $u$ decays exponentially at infinity. The integral of the right side is then zero, which gives in turn

$$\begin{aligned}
f=r:&\quad \langle 1/r\rangle=1/n^2,\\
f=r^2:&\quad 4\langle r\rangle/n^2=6-2L\langle1/r\rangle,\\
f=r^3:&\quad 6\langle r^2\rangle/n^2=3-4L+10\langle r\rangle .
\end{aligned}$$

The first relation inserted in the second yields $\langle r\rangle$. The third then yields $\langle r^2\rangle=n^2(15n^2+3-9L)/6$, which is the stated form.

## Problem 3. The level series

Obtain the series for general $n,l$ and evaluate it for 1s, 2s and 2p.

**Solution.** Inserting the averages of Problem 2 in the formula of Problem 1 gives the series stated under **Result**. The three cases are:

| State | $\langle r\rangle$ | $\langle r^2\rangle$ | $E/\mathrm{Ry}^*$ through $x^3$ |
|---|---|---|---|
| 1s | $3/2$ | $3$ | $-1+2x-\tfrac32x^2+x^3$ |
| 2s | $6$ | $42$ | $-\tfrac14+2x-6x^2+14x^3$ |
| 2p | $5$ | $30$ | $-\tfrac14+2x-5x^2+10x^3$ |

## Problem 4. Lines and the 2s–2p splitting

Find the shift of a line between levels $nl$ and $n'l'$, and the splitting of the level $n=2$.

**Solution.** The line energy $E_{n'l'}-E_{nl}$ shifts by

$$\Delta=-\mathrm{Ry}^*x^2\left(\langle r\rangle_{n'l'}-\langle r\rangle_{nl}\right)+O(x^3),$$

because the two terms $2x$ cancel. For the 1s–2p line the table of Problem 3 gives

$$\Delta_{1s,2p}=\mathrm{Ry}^*\left(-\tfrac72x^2+9x^3\right)+O(x^4),$$

a shift to lower photon energy for small $x$. Within $n=2$,

$$E_{2p}-E_{2s}=\mathrm{Ry}^*\left(x^2-4x^3\right)+O(x^4).$$

The 2s state has the larger $\langle r\rangle$, and the term $-x^2\langle r\rangle$ therefore lowers it more.

Since $\mathrm{Ry}^*a^{*2}=\hbar^2/2m$, the leading splitting is $\hbar^2\kappa^2/2m$. The charge $Z$ has dropped out.

## Problem 5. A donor and a hydrogen-like ion among free electrons

Mobile electrons of mean density $N$ and temperature $T$ obey Boltzmann statistics and move in a uniform positive background. Find $\kappa$ and the level shifts for two model systems:

- **Semiconductor:** a shallow donor with $Z=1$, at 300 K. Assumed are $\epsilon/\epsilon_0=$ 12, $m/m_e=$ 0.2 and $N=$ 10¹⁵ cm$^{-3}$.
- **Dilute hot plasma:** a one-electron atom or ion of nuclear charge $Z$, with $\epsilon=\epsilon_0$, $m=m_e$, $k_BT=$ 10 eV and $N=$ 10¹⁷ cm$^{-3}$.

The bound electron is taken to move in the static potential of the screened centre.

**Solution.** The screening constant and the leading 2s–2p splitting are

$$\kappa^2=\frac{Ne^2}{\epsilon k_BT},\qquad E_{2p}-E_{2s}\approx\frac{\hbar^2\kappa^2}{2m}=\frac{(\hbar\omega_p)^2}{2k_BT},\qquad \omega_p^2=\frac{Ne^2}{\epsilon m}.$$

In the potential $\varphi$ of the centre the mobile density is $Ne^{e\varphi/k_BT}$. The model linearises it in $e\varphi/k_BT$. The net charge density is then $-Ne^2\varphi/k_BT$, and Poisson's equation away from the centre becomes $\nabla^2\varphi=\kappa^2\varphi$. The solution that decays at infinity and approaches $Ze/4\pi\epsilon r$ at the centre is

$$\varphi=\frac{Ze}{4\pi\epsilon r}e^{-\kappa r}.$$

The energy $-e\varphi$ is the Yukawa potential of the conventions, so the series applies. For the ion, with $a_0$ and $\mathrm{Ry}$ the values of $a^*$ and $\mathrm{Ry}^*$ at $Z=1$, it reads

$$E_{nl}=-\frac{Z^2\mathrm{Ry}}{n^2}+2Z\,\mathrm{Ry}\,\kappa a_0-\frac{3n^2-L}{2}\,\mathrm{Ry}\,(\kappa a_0)^2+\frac{n^2(5n^2+1-3L)}{6Z}\,\mathrm{Ry}\,(\kappa a_0)^3+\dots$$

Successive terms scale as $Z^2$, $Z$, $1$ and $1/Z$. The models give:

| Quantity | Donor | Plasma, $Z=1$ | Plasma, $Z=3$ |
|---|---|---|---|
| $1/\kappa$ (nm) | 131 | 74.3 | 74.3 |
| $a^*$ (nm) | 3.18 | 0.0529 | 0.0176 |
| $x$ | 0.0242 | 7.12 × 10⁻⁴ | 2.37 × 10⁻⁴ |
| Common rise $2\,\mathrm{Ry}^*x$ (meV) | 0.916 | 19.4 | 58.1 |
| $E_{2p}-E_{2s}$, leading order (meV) | 0.0111 | 0.00689 | 0.00689 |
| $E_{2p}-E_{2s}$ through $x^3$ (meV) | 0.0100 | 0.00687 | 0.00689 |
| Shift of the 1s–2p line through $x^3$ (meV) | −0.0365 | −0.0241 | −0.0241 |

The common rise lowers the ionisation energy but cancels from the line. In all three columns the line moves to lower photon energy, and 2s lies below 2p. At leading order the splitting is the same for both nuclear charges.